# How Platinum Exclusion Lowers the Driving Force for NiSi2 Formation

## A crystal with twelve metal sites

Take a piece of nickel monosilicide with twelve metal sites, three occupied by platinum and nine by nickel. The silicon sites are full. If every placement of the platinum atoms has the same energy, the number of equally likely arrangements is

$$
W_{\rm before}=\frac{12!}{9!\,3!}=220. \tag{1}
$$

Now let one nickel atom leave to form NiSi$_2$, which accepts no platinum. One formula unit of NiSi disappears from the monosilicide, so the metal site goes with the atom and no vacancy is left. Three platinum atoms now share eleven sites:

$$
W_{\rm after}=\frac{11!}{8!\,3!}=165,\qquad
\frac{W_{\rm after}}{W_{\rm before}}=\frac{165}{220}=\frac34 . \tag{2}
$$

The ratio is the nickel fraction before the removal, $9/12$. The configurational free energy is $-kT\ln W$, so the removal changes it by

$$
-kT\ln 165+kT\ln 220=-kT\ln\tfrac34>0 . \tag{3}
$$

The nickel atom gains no compensating entropy in the disilicide, whose metal sites all hold nickel and therefore have one arrangement. Equation (3) is a cost that platinum-free NiSi does not pay. With $x=1/4$ it reads $-kT\ln(1-x)$.

## The driving force in a large crystal

Let the monosilicide contain $N_{\rm Ni}$ nickel and $N_{\rm Pt}$ platinum atoms on $N=N_{\rm Ni}+N_{\rm Pt}$ metal sites, with $x=N_{\rm Pt}/N$. Temperature and pressure are fixed, and the silicon is pure. Ideal mixing means that, apart from the counting of arrangements, each formula unit contributes a Gibbs energy independent of its neighbours:

$$
G=N_{\rm Ni}\,g_{\rm NiSi}+N_{\rm Pt}\,g_{\rm PtSi}-kT\ln W,
\qquad W=\frac{N!}{N_{\rm Ni}!\,N_{\rm Pt}!}. \tag{4}
$$

Here $g_{\rm PtSi}$ refers to PtSi in the same crystal structure as the solution. Vibrational contributions are contained in the two $g$ values.

Remove one NiSi unit and keep all the platinum. Both $N$ and $N_{\rm Ni}$ fall by one, so

$$
\frac{W_{\rm after}}{W_{\rm before}}
=\frac{(N-1)!}{(N_{\rm Ni}-1)!\,N_{\rm Pt}!}\,
\frac{N_{\rm Ni}!\,N_{\rm Pt}!}{N!}
=\frac{N_{\rm Ni}}{N}=1-x . \tag{5}
$$

No large-number approximation has been used. The chemical potential of NiSi is the Gibbs energy that the solution loses when one unit leaves:

$$
\begin{aligned}
\mu_{\rm NiSi}&=G_{\rm before}-G_{\rm after}\\
&=g_{\rm NiSi}-kT\ln W_{\rm before}+kT\ln W_{\rm after}\\
&=g_{\rm NiSi}+kT\ln(1-x). 
\end{aligned}\tag{6}
$$

The size of the crystal matters only in that $x$ must hardly change when one unit is removed. The energy $g_{\rm PtSi}$ has cancelled because no platinum was transferred.

The reaction is

$$
\mathrm{NiSi\ (in\ solution)+Si\longrightarrow NiSi_2}. \tag{7}
$$

Define the driving force $A$ as the decrease in Gibbs energy per nickel atom transferred, so that a positive $A$ favours the disilicide. Then

$$
A(x)=\mu_{\rm NiSi}+g_{\rm Si}-g_{\rm NiSi_2}. \tag{8}
$$

Without platinum this is $A_0=g_{\rm NiSi}+g_{\rm Si}-g_{\rm NiSi_2}$. Inserting (6) into (8) gives

$$
A(x)=A_0+kT\ln(1-x),\qquad
R\equiv A_0-A(x)=-kT\ln(1-x). \tag{9}
$$

Since $0<1-x<1$, the logarithm is negative and the reduction $R$ is positive.

For small $x$, $-\ln(1-x)=x+x^2/2+\dots$, so $R\simeq kTx$. To this order the reduction depends on how many atoms are excluded and not on what they are. The mechanism is the one by which a solute that dissolves in a liquid but not in its solid lowers the freezing point: the solute lowers the chemical potential of the solvent, and the pure phase receives no such lowering.

Equation (9) is a marginal statement. Its $x$ is the present composition of the monosilicide. The initial composition may be inserted at the onset of the reaction, while the converted amount is small. The rejected platinum must also be able to diffuse into the remaining monosilicide.

## Finite conversion

Start with one metal site's worth of material, containing $1-x$ nickel and $x$ platinum, and convert a fraction $f$ of the nickel. The remaining nickel and the present platinum fraction are

$$
u=(1-x)(1-f),\qquad x_f=\frac{x}{u+x}. \tag{10}
$$

As $u$ falls, $x_f$ rises, so each later nickel atom has a smaller driving force. The reduction averaged over the conversion is

$$
\overline R(f)=\frac1f\int_0^f\left[-kT\ln(1-x_{f'})\right]df'. \tag{11}
$$

Change the variable to $u'=(1-x)(1-f')$, for which $df'=-du'/(1-x)$ and $1-x_{f'}=u'/(u'+x)$. The minus sign reverses the limits:

$$
\overline R(f)=\frac{-kT}{f(1-x)}\int_u^{1-x}\ln\frac{u'}{u'+x}\,du'. \tag{12}
$$

An antiderivative of the logarithm is

$$
h(u)=u\ln\frac{u}{u+x}+x\ln\frac{x}{u+x}, \tag{13}
$$

because

$$
h'(u)=\ln\frac{u}{u+x}+1-\frac{u}{u+x}-\frac{x}{u+x}
=\ln\frac{u}{u+x}. \tag{14}
$$

Therefore

$$
\overline R(f)=\frac{kT\,[h(u)-h(1-x)]}{f(1-x)}. \tag{15}
$$

At full conversion $u\to0$ and $h(u)\to0$, while $h(1-x)=(1-x)\ln(1-x)+x\ln x$. Hence

$$
\overline R(1)=-kT\left[\ln(1-x)+\frac{x}{1-x}\ln x\right]. \tag{16}
$$

This is the whole free energy of unmixing, shared among the nickel atoms. It exceeds $R$ because it includes the second term, the cost of gathering all the platinum into a pure PtSi remainder. Nucleation at small conversion is governed by (9), and complete separation by (16).

The reaction loses its driving force when $A=0$, that is, when the monosilicide reaches

$$
x_{\rm eq}=1-e^{-A_0/kT}. \tag{17}
$$

If the initial $x$ is already this large, no NiSi$_2$ forms in this model. If it is smaller, setting $u/(u+x)=1-x_{\rm eq}$ gives $u=x(1-x_{\rm eq})/x_{\rm eq}$, and (10) then gives the final conversion

$$
f_{\rm eq}=1-\frac{x(1-x_{\rm eq})}{x_{\rm eq}(1-x)}. \tag{18}
$$

This assumes that the solution stays ideal up to $x_{\rm eq}$ and that no further phase appears.

## If exclusion is incomplete

Suppose the disilicide can take a platinum fraction $y$ on its metal sites, also with ideal mixing. Let

$$
p=(g_{\rm PtSi_2}-g_{\rm PtSi})-(g_{\rm NiSi_2}-g_{\rm NiSi}) \tag{19}
$$

be the extra energy cost of transferring platinum instead of nickel. Transferring one metal atom of average composition $y$ takes $1-y$ units at $\mu_{\rm NiSi}$ and $y$ units at $\mu_{\rm PtSi}=g_{\rm PtSi}+kT\ln x$. The latter follows from the argument of (5) with the two metals exchanged. Subtracting the mixing free energy of the product, $kT[(1-y)\ln(1-y)+y\ln y]$, gives the driving force per metal atom:

$$
D(y)=A_0+(1-y)kT\ln\frac{1-x}{1-y}
+y\left[kT\ln\frac{x}{y}-p\right]. \tag{20}
$$

The derivative is

$$
D'(y)=kT\ln\frac{x(1-y)}{y(1-x)}-p, \tag{21}
$$

since the constants $+kT$ and $-kT$ from differentiating the two logarithms cancel. Moreover $D''=-kT/[y(1-y)]<0$, so the zero of $D'$ is a maximum. It lies at

$$
\frac{y}{1-y}=\frac{x}{1-x}\,e^{-p/kT}. \tag{22}
$$

Regrouping (20) gives $D=A_0+kT\ln[(1-x)/(1-y)]+yD'(y)$, whose last term vanishes at the maximum. From (22), $1/(1-y)=1+y/(1-y)=1+\frac{x}{1-x}e^{-p/kT}$, and so

$$
D_{\max}=A_0+kT\ln\!\left[1-x+x\,e^{-p/kT}\right]. \tag{23}
$$

For $p\gg kT$ the exponential vanishes and (9) returns. For $p=0$ the logarithm is zero and platinum has no effect on the driving force. Dissolution in NiSi is therefore not sufficient by itself: the reduction requires that the disilicide accept platinum less readily than the monosilicide, $p>0$. For $p<0$ the logarithm is positive and platinum raises the driving force.

## Effect on a nucleation barrier

When the driving force is small, the energy of new interfaces can control whether NiSi$_2$ appears. Describe a nucleus as a sphere of radius $r$, with volume $v$ per nickel atom and an effective interface energy $s$ that accounts for the interfaces created and replaced. Its work of formation is

$$
\mathcal W(r)=4\pi r^2s-\frac{4\pi r^3}{3v}A . \tag{24}
$$

Setting $d\mathcal W/dr=8\pi rs-4\pi r^2A/v=0$ gives $r^*=2sv/A$. Substitution into (24) yields

$$
\mathcal W^*=\frac{16\pi s^3v^2}{A^2}-\frac{32\pi s^3v^2}{3A^2}
=\frac{16\pi s^3v^2}{3A^2}. \tag{25}
$$

If platinum changes $A$ while $s$ and $v$ are held fixed,

$$
\frac{\mathcal W^*(x)}{\mathcal W^*(0)}=\left(\frac{A_0}{A_0-R}\right)^2 . \tag{26}
$$

A reduction of a few meV can thus matter when $A_0$ is itself only tens of meV. The ratio diverges as $R\to A_0$, where the driving force disappears.

## A platinum-alloyed contact film

Consider a film with $x=0.05$ at $T=1000$ K. Choose $A_0=25$ meV per nickel atom, $s=0.35$ eV/nm$^2$ and $v=0.040$ nm$^3$. These are round model parameters, not measured results. The chosen $s$ equals 0.056 J/m$^2$, a low value for an interface between solids, and it keeps the barrier of a spherical nucleus within reach of thermal fluctuations. Because the barrier varies as $s^3$, raising $s$ to 0.10 J/m$^2$ would give 10.4 eV even without platinum. The barriers below therefore illustrate the effect of platinum and do not predict a nucleation rate. With $kT=86.17$ meV,

$$
R=-86.17\ \mathrm{meV}\times\ln 0.95
=86.17\times0.05129\ \mathrm{meV}=4.42\ \mathrm{meV}, \tag{27}
$$

or about $0.43$ kJ per mole of nickel. The linear estimate $kTx$ gives 4.31 meV. The remaining driving force is $25.0-4.42=20.58$ meV, so platinum removes 17.7% of $A_0$.

The critical radius rises from

$$
\frac{2(0.35)(0.040)}{0.0250}=1.12\ \mathrm{nm}
\quad\hbox{to}\quad
\frac{2(0.35)(0.040)}{0.02058}=1.36\ \mathrm{nm}, \tag{28}
$$

and the number of nickel atoms in the nucleus rises from about 147 to 264. The barrier grows by the factor $(25.0/20.58)^2=1.48$, from 1.84 to 2.71 eV, or from 21.3 to 31.5 in units of $kT$. If the nucleation rate is proportional to $e^{-\mathcal W^*/kT}$ with an unchanged prefactor, it falls by a factor of about $e^{10}$. This large factor inherits the uncertainty of $s$ and $A_0$. At fixed $A$, a 10% increase in $s$ would raise the barrier by 33%, so a modest effect of platinum on interface energy could rival its entropic effect.

Doubling $x$ to 0.10 gives $R=9.08$ meV and a barrier ratio of 2.47. At $x=0.20$ the reduction is 19.2 meV and the ratio is 18.8. Most of this steep rise comes from the small denominator in (26), since $R$ itself grows only slightly faster than linearly.

As the reaction proceeds, platinum accumulates in the monosilicide. At half conversion its fraction is 0.095, and the mean reduction up to that point is 6.06 meV. For full conversion the mean is 18.0 meV, about four times the onset value. This is still below $A_0$, so complete separation would have a lower Gibbs energy than the unreacted film. It is not the lowest state, however. Equation (17) gives $x_{\rm eq}=0.252$, and (18) gives a final conversion of 84.4%. Converting the last nickel atoms would cost more than $A_0$ each, because $-\ln(1-x_f)$ grows without limit as the nickel runs out. A search through every integer conversion of a crystal with 20,000 metal sites, using the counted arrangements, also finds the most probable conversion at 84.4%.

## Size of the neglected effects

**Non-ideal mixing.** Add an interaction energy $\Omega N_{\rm Ni}N_{\rm Pt}/N$ to (4). Its contribution to $\mu_{\rm NiSi}$ is

$$
\Omega N_{\rm Pt}\frac{N-N_{\rm Ni}}{N^2}=\Omega x^2 . \tag{29}
$$

For an illustrative $\Omega=0.10$ eV this raises the driving force by 0.25 meV, so the reduction becomes about 4.17 meV. A negative $\Omega$ would increase the reduction.

**Solubility in the disilicide.** With $p=0.20$ eV, equation (22) gives $y=0.005$. The reduction from (23) is 3.98 meV per metal atom, about 10% below the full-exclusion result.

**Local enrichment.** A nucleus of 264 nickel atoms rejects about $264\times0.05/0.95\simeq14$ platinum atoms. Suppose they remain within the monosilicide of an initial cube 5 nm on a side, with 0.024 nm$^3$ per metal atom. The nucleus then uses 5.3% of the nickel in that cube, and (15) raises the mean reduction by 0.12 meV. Slower diffusion would confine the platinum to a smaller region and make this correction larger.

**Strain.** For a disilicide layer strained to match silicon, an illustrative biaxial modulus of 150 GPa and a misfit of 0.4% give an energy of 0.60 meV per nickel atom. It lowers $A_0$ and leaves $R$ unchanged, provided the strain does not depend on platinum. A larger strain is left out of (24). With about 0.020 nm$^3$ per silicon atom, reaction (7) shrinks the solid from 0.044 to 0.040 nm$^3$ per nickel atom, a linear strain of 3.13%. A sphere embedded in an isotropic solid of equal stiffness stores the biaxial modulus times the square of this strain per unit volume, about 37 meV per nickel atom if nothing relaxes, which exceeds $A_0$. The spherical model therefore assumes that this volume change is relieved, by diffusion, plastic flow or a change in film thickness.

**Temperature.** At fixed $x$, $R$ grows by 0.44 meV per 100 K. The platinum-free driving force also varies, since $dA_0/dT$ equals the reaction entropy $\Delta s=s_{\rm NiSi_2}-s_{\rm NiSi}-s_{\rm Si}$. If $|\Delta s|=0.2k$, $A_0$ shifts by 1.7 meV over 100 K, in a direction set by the sign of $\Delta s$. The growth of $R$ with temperature therefore does not determine whether the total driving force rises or falls.

## Relation to real contacts

Platinum fractions of roughly 5 to 10% are in the range used for nickel silicide contacts, and 1000 K is roughly where thin NiSi films on silicon become liable to form NiSi$_2$. It is well above the usual contact-formation anneal and the operating temperature of a device. The value of $A_0$ is uncertain because it is a small difference between much larger formation energies; $R$ does not depend on it, but the barrier ratio and the final conversion do. Real films also depart from the assumption of uniform composition, because platinum can collect at interfaces and grain boundaries. If incomplete mixing leaves $x=0.10$ in the monosilicide where a nucleus forms, instead of the film average of 0.05, the model reduction there is 9.1 meV instead of 4.4 meV. A region depleted of platinum is correspondingly less protected. Equilibrium segregation is different: platinum collects at a boundary because its energy is lower there, and nickel taken from the boundary can be replaced from the grain interior. If the boundary keeps its number of sites, the interior composition sets the reduction, and the segregation itself acts through the interface energy. Finally, a film can lose its continuity by agglomeration while remaining NiSi. That process is driven by surface, interface and grain-boundary energies, and (9) does not describe it.

For a film in which NiSi$_2$ nucleation is the limiting process, adding platinum raises the barrier in this model if it lowers the driving force and the effective interface energy does not fall enough to offset that. With ideal mixing in both phases, the driving force falls whenever $p>0$. With full exclusion, the mixing energy in (29) changes the reduction from $R$ to $R-\Omega x^2$, a small correction when platinum is dilute. If the disilicide takes up some platinum, the mixing energy also acts on the platinum transferred, so $\Omega$ and $p$ must be considered together. The two corrections do not simply add. At $x=0.05$, with mixing in the disilicide still ideal, $\Omega=0.10$ eV and $p=0.20$ eV together give a reduction of 2.9 meV, and with this $\Omega$ platinum raises the driving force when $p$ is below about 0.095 eV. The main values are collected in the numerical output below.

## Values computed for the example and the checks

```
INPUTS (round model values)
Temperature: 1000 K
Pt site fraction x: 0.05
Pt-free driving force A0: 25.0 meV per Ni
Effective interface energy: 0.35 eV/nm2
NiSi2 volume per Ni: 0.040 nm3
COUNTING CHECK: 12 metal sites, 3 Pt
Arrangements before, after Ni removal: 220, 165
Arrangement ratio: 0.7500
DRIVING FORCE
kT: 86.173 meV
ln(1-x): -0.05129
Reduction R: 4.420 meV per Ni
Reduction R converted: 426.5 J/mol Ni
Small-x estimate kTx: 4.309 meV per Ni
Remaining driving force: 20.580 meV per Ni
TABLE: x, R (meV per Ni), R/A0 (%), barrier ratio
0.02, 1.741, 7.0, 1.155
0.05, 4.420, 17.7, 1.476
0.10, 9.079, 36.3, 2.466
0.20, 19.229, 76.9, 18.766
FINITE CONVERSION
Pt fraction at half conversion: 0.0952
Mean R to half conversion: 6.061 meV per Ni
Mean R to full conversion: 18.007 meV per Ni
Stopping Pt fraction x_eq: 0.2518
Stopping conversion, formula: 84.36 %
Stopping conversion, search: 84.36 %
NUCLEATION: without Pt, with Pt
Critical radius: 1.120, 1.361 nm
Ni atoms in nucleus: 147, 264
Barrier: 1.839, 2.714 eV
Barrier divided by kT: 21.3, 31.5
NEGLECTED EFFECTS (illustrative parameters)
Mixing interaction: 0.10 eV
Its driving-force shift: +0.250 meV per Ni
Pt energy penalty in NiSi2: 0.20 eV
Pt site fraction in NiSi2: 0.00514
R with this solubility: 3.976 meV per metal atom
Enrichment region side: 5.0 nm
NiSi volume per metal atom: 0.024 nm3
Ni converted in region: 5.33 %
Increase of mean R by enrichment: 0.119 meV per Ni
Biaxial modulus: 150 GPa; misfit: 0.4 %
Misfit strain energy: 0.599 meV per Ni
Reaction entropy magnitude: 0.20 k per Ni
A0 drift over 100 K: 1.723 meV per Ni
R drift over 100 K: 0.442 meV per Ni
Interface-energy increase: 10 %
Resulting barrier increase: 33.1 %
```
